# Comment on atomic number and EUV absorption in silicon carbide: test program

```python
"""
Result under test: at 92 eV a Si atom absorbs less than a C atom. Si 2p is
closed, and the Si valence shell absorbs less than the C valence shell.
At 130 eV, with Si 2p open, the order is reversed.
Model: spherical atoms, local Hartree-Slater potential with a -1/r tail.
  sigma = 4 pi^2 alpha/3 * omega * N/(2l+1) * [l R(l-1)^2 + (l+1) R(l+1)^2]
omega: photon energy, N: electrons in subshell, l: angular momentum,
R: radial dipole integral to an energy-normalised continuum state.
Internal units are atomic units; cross sections are returned in Mb.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.special import eval_legendre, roots_jacobi

HA = sc.physical_constants["Hartree energy in eV"][0]
A0 = sc.physical_constants["Bohr radius"][0]
MB = 1e-22                                  # one megabarn in m^2
AREA = A0**2 / MB                           # bohr^2 in Mb
FS = sc.fine_structure

# Spectral radial grid: Legendre-Lobatto points mapped to 0..RMAX
NG, RMAX, SCALE = 200, 20.0, 6.0
x = np.concatenate(([-1.0], np.sort(roots_jacobi(NG - 1, 1, 1)[0]), [1.0]))
leg = eval_legendre(NG, x)
weight = 2 / (NG * (NG + 1) * leg**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
D = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(D, 0.0)
D -= np.diag(D.sum(axis=1))
c = 2 * SCALE / RMAX
r_all = SCALE * (1 + x) / (1 - x + c)
jac = SCALE * (2 + c) / (1 - x + c)**2
K = 0.5 * D.T @ ((weight / jac)[:, None] * D)     # kinetic-energy matrix
KI, KEND = K[1:-1, 1:-1], K[1:-1, -1]
r, s = r_all[1:-1], (weight * jac)[1:-1]
POISSON = np.linalg.inv(2 * KI)


def bound(l, V, count=None):
    """Eigenstates that vanish at 0 and RMAX, normalised to one."""
    H = KI / np.sqrt(s[:, None] * s[None, :])
    H = 0.5 * (H + H.T) + np.diag(V + l * (l + 1) / (2 * r**2))
    if count is None:
        e, vec = eigh(H)
    else:
        e, vec = eigh(H, subset_by_index=[0, count - 1])
    return e, vec / np.sqrt(s)[:, None]


def solve_atom(Z, occ, exchange=1.0, tail=True):
    """Self-consistent atom; exchange=1 is Slater, 2/3 is Kohn-Sham."""
    V = -(1 + (Z - 1) * np.exp(-r * Z**(1 / 3))) / r
    for _ in range(400):
        orb, rho = {}, np.zeros_like(r)
        for l in (0, 1):
            e, u = bound(l, V, 3)
            for (n, ll), number in occ.items():
                if ll == l:
                    k = n - l - 1
                    orb[n, l] = (e[k], u[:, k], number)
                    rho += number * u[:, k]**2
        charge = np.sum(s * rho)
        vh = POISSON @ (s * rho / r - 2 * KEND * charge) / r
        density = rho / (4 * np.pi * r**2)
        vx = -1.5 * exchange * (3 * density / np.pi)**(1 / 3)
        new = -Z / r + vh + vx
        if tail:
            new = np.minimum(new, -1 / r)
        change = np.max(np.abs(r * (new - V)))
        if change < 1e-7:
            break
        V = V + 0.4 * (new - V)
    assert change < 1e-7, "self-consistency not reached"
    # Total energy is meaningful for exchange=2/3 without the imposed tail
    total = sum(o[0] * o[2] for o in orb.values())
    total -= np.sum(s * rho * (0.5 * vh + 0.25 * vx))
    kinetic = sum(o[2] * (o[1] @ KI @ o[1]
                  + np.sum(s * o[1]**2 * l * (l + 1) / (2 * r**2)))
                  for (n, l), o in orb.items())
    return dict(V=V, orb=orb, total=total, kinetic=kinetic, z=1.0)


def continuum(atom, l, energy):
    """Energy-normalised regular wave, with positive sign near r=0.1."""
    A = KI + np.diag(s * (atom["V"] + l * (l + 1) / (2 * r**2) - energy))
    u = np.linalg.solve(A, -KEND)
    slope = D[-1] @ np.concatenate(([0.0], u, [1.0])) / jac[-1]
    z = atom["z"]
    q = np.sqrt(2 * (energy + z / RMAX) - l * (l + 1) / RMAX**2)
    dq = (-z / RMAX**2 + l * (l + 1) / RMAX**3) / q
    amp2 = q + (slope + dq / (2 * q))**2 / q
    u = u * np.sqrt(2 / (np.pi * amp2))
    return u * np.sign(u[np.argmin(abs(r - 0.1))])


def radial(atom, key, lf, omega, velocity=False):
    e, u, _ = atom["orb"][key]
    l = key[1]
    f = continuum(atom, lf, omega + e)
    if not velocity:
        return np.sum(s * f * r * u)
    du = (D @ np.concatenate(([0.0], u, [0.0])) / jac)[1:-1]
    factor = -(l + 1) if lf > l else l
    return -np.sum(s * f * (du + factor * u / r)) / omega


def sigma(atom, key, ev, velocity=False):
    omega = ev / HA
    e, _, number = atom["orb"][key]
    if omega + e <= 0:
        return 0.0
    l = key[1]
    total = (l + 1) * radial(atom, key, l + 1, omega, velocity)**2
    if l:
        total += l * radial(atom, key, l - 1, omega, velocity)**2
    return 4 * np.pi**2 * FS / 3 * AREA * omega * number / (2*l + 1) * total


def atom_sigma(atom, ev):
    return sum(sigma(atom, key, ev) for key in atom["orb"])


def hydrogenic(Z, ev):
    """Exact nonrelativistic dipole cross section of one 1s electron."""
    omega = ev / HA
    eta = Z / np.sqrt(2 * omega - Z**2)
    return (512 * np.pi**2 / 3 * FS * AREA / Z**2 * (Z**2 / 2 / omega)**4
            * np.exp(-4 * eta * np.arctan(1 / eta))
            / (1 - np.exp(-2 * np.pi * eta)))


# Continuum solver against the exact one-electron result
for Z, ev in ((1, 92.0), (3, 200.0)):
    V = -Z / r
    e, u = bound(0, V, 1)
    ion = dict(V=V, z=float(Z), orb={(1, 0): (e[0], u[:, 0], 1)})
    h_num, h_exact = sigma(ion, (1, 0), ev), hydrogenic(Z, ev)
    assert abs(h_num / h_exact - 1) < 2e-3
    if Z == 1:
        h_pair = (h_num, h_exact)
exponent = (np.log(hydrogenic(14, 2e4) / hydrogenic(6, 2e4))
            / np.log(14 / 6))
assert 4 < exponent < 5

C_OCC = {(1, 0): 2, (2, 0): 2, (2, 1): 2}
SI_OCC = {(1, 0): 2, (2, 0): 2, (2, 1): 6, (3, 0): 2, (3, 1): 2}
carbon, silicon = solve_atom(6, C_OCC), solve_atom(14, SI_OCC)
C_VAL, SI_VAL = [(2, 0), (2, 1)], [(3, 0), (3, 1)]
PHOTON = 92.0

# Length and velocity forms agree for a local potential. The slope break
# where the -1/r tail begins limits the spectral grid, hence 2 percent.
gauge_error = 0.0
for atom, keys in ((carbon, C_VAL), (silicon, SI_VAL)):
    for key in keys:
        a, b = sigma(atom, key, PHOTON), sigma(atom, key, PHOTON, True)
        gauge_error = max(gauge_error, abs(a / b - 1))
assert gauge_error < 0.02

# Discrete box states: sum rule, and smeared strength against continuum
sum_error = smear_error = 0.0
center, width = PHOTON / HA, 0.4
grid = np.linspace(center - 5 * width, center + 5 * width, 61)
for atom, keys in ((carbon, C_VAL), (silicon, SI_VAL)):
    for key in keys:
        e, u, number = atom["orb"][key]
        l, total, smeared = key[1], 0.0, 0.0
        for lf in ([l - 1, l + 1] if l else [1]):
            ef, uf = bound(lf, atom["V"])
            dip = uf.T @ (s * r * u)
            f = (2 / 3 * (ef - e) * number * max(l, lf) / (2*l + 1) * dip**2)
            total += f.sum()
            smeared += np.sum(f * np.exp(-((ef-e-center)/width)**2 / 2))
        sum_error = max(sum_error, abs(total / number - 1))
        dens = np.array([sigma(atom, key, w * HA) for w in grid])
        dens = dens / (2 * np.pi**2 * FS * AREA)
        ref = trapezoid(dens * np.exp(-((grid-center)/width)**2 / 2), grid)
        smear_error = max(smear_error, abs(smeared / ref - 1))
assert sum_error < 5e-3
assert smear_error < 0.02

# Relaxed 2p ionisation energy from total energies and half occupation
neutral = solve_atom(14, SI_OCC, 2 / 3, False)
hole = solve_atom(14, {**SI_OCC, (2, 1): 5}, 2 / 3, False)
half = solve_atom(14, {**SI_OCC, (2, 1): 5.5}, 2 / 3, False)
edge = (hole["total"] - neutral["total"]) * HA
edge_half = -half["orb"][2, 1][0] * HA
assert abs(neutral["total"] / neutral["kinetic"] + 1) < 1e-3   # virial
assert abs(edge - edge_half) < 1.5      # higher-order occupation terms
assert edge > PHOTON
e2p = silicon["orb"][2, 1][0]
first_line = HA * (min(bound(0, silicon["V"], 4)[0][3],
                       bound(2, silicon["V"], 1)[0][0]) - e2p)
assert first_line > PHOTON

# Comparison below and above the Si 2p edge
sc_92, ss_92 = atom_sigma(carbon, PHOTON), atom_sigma(silicon, PHOTON)
sc_130, ss_130 = atom_sigma(carbon, 130), atom_sigma(silicon, 130)
assert sc_92 > ss_92
assert ss_130 > sc_130
val_130 = sum(sigma(silicon, k, 130) for k in SI_VAL)
assert val_130 < sc_130                # the open 2p shell does the reversing

# Strength of the valence shells in a common window
window = np.linspace(60, 250, 77)
strength = []
for atom, keys in ((carbon, C_VAL), (silicon, SI_VAL)):
    y = [sum(sigma(atom, k, ev) for k in keys) for ev in window]
    strength.append(trapezoid(y, window) / HA / (2*np.pi**2 * FS * AREA))
assert strength[0] > strength[1]

# Search for sign changes of the p-to-d dipole integral
zeros = []
for atom, key in ((carbon, (2, 1)), (silicon, (3, 1))):
    scan = np.linspace(-atom["orb"][key][0] * HA + 1, 150, 150)
    m = np.array([radial(atom, key, 2, ev / HA) for ev in scan])
    i = np.where(m[:-1] * m[1:] < 0)[0]
    zeros.append(scan[i] - m[i] * (scan[i+1]-scan[i]) / (m[i+1]-m[i]))
assert len(zeros[0]) == 0

# SiC film from independent atoms
density, thickness = 3.2, 50.0             # g/cm^3 (rough), nm
n_pair = density * 1e6 * sc.N_A / (28.085 + 12.011)       # pairs per m^3
mu = n_pair * (sc_92 + ss_92) * MB                       # 1/m
trans = np.exp(-mu * thickness * 1e-9)
slices = 20000
layered = (1 - mu * thickness * 1e-9 / slices)**slices
assert abs(layered - trans) < 1e-5

# Sizes of neglected effects
c_alt = atom_sigma(solve_atom(6, C_OCC, 2 / 3), PHOTON)
s_alt = atom_sigma(solve_atom(14, SI_OCC, 2 / 3), PHOTON)
assert c_alt > s_alt
band = [atom_sigma(carbon, ev) / atom_sigma(silicon, ev)
        for ev in (PHOTON * 0.99, PHOTON * 1.01)]
solid_edge, life_width = 100.0, 0.1        # eV, rough values
tail_part = 0.5 - np.arctan(2*(solid_edge-PHOTON)/life_width) / np.pi
tail_mb = tail_part * sigma(silicon, (2, 1), 130)
assert ss_92 + tail_mb < sc_92
thomson = sc.physical_constants["Thomson cross section"][0] / MB
radius_e = sc.physical_constants["classical electron radius"][0]
wavelength = sc.h * sc.c / (PHOTON * sc.e)
delta = radius_e * wavelength**2 * 8 * n_pair / (2 * np.pi)
beta = mu * wavelength / (4 * np.pi)
index = 1 - delta + 1j * beta
reflect = abs((1 - index) / (1 + index))**2

print(f"Photon energy {PHOTON:.1f} eV, wavelength {wavelength*1e9:.2f} nm")
print(f"H 1s at 92 eV: numeric {h_pair[0]:.5f}, exact {h_pair[1]:.5f} Mb")
print(f"Hydrogenic K-shell Z exponent at 20 keV: {exponent:.2f}")
print(f"Z^4 rule, Si/C ratio: {(14/6)**4:.1f}")
for name, atom in (("C", carbon), ("Si", silicon)):
    for (n, l), o in sorted(atom["orb"].items()):
        print(f"{name} {n}{'sp'[l]}: N={o[2]}, binding {-o[0]*HA:.1f} eV, "
              f"<r> {np.sum(s*r*o[1]**2)*A0*1e9:.4f} nm, "
              f"sigma(92 eV) {sigma(atom, (n, l), PHOTON):.4f} Mb")
print(f"Totals at 92 eV: C {sc_92:.4f} Mb, Si {ss_92:.4f} Mb")
print(f"Ratio C/Si at 92 eV: {sc_92/ss_92:.3f}")
print(f"Si 2p edge, free atom, total energies: {edge:.1f} eV")
print(f"Si 2p edge, free atom, half occupation: {edge_half:.1f} eV")
print(f"Lowest Si 2p dipole line in frozen potential: {first_line:.1f} eV")
for ev in (30, 40, 60, 80, 92, 130, 150):
    print(f"At {ev} eV: C {atom_sigma(carbon, ev):.4f} Mb, "
          f"Si {atom_sigma(silicon, ev):.4f} Mb")
print(f"Si valence only at 130 eV: {val_130:.4f} Mb")
print(f"Si 2p only at 130 eV: {sigma(silicon, (2, 1), 130):.4f} Mb")
print(f"Valence strength 60-250 eV: C {strength[0]:.3f}, "
      f"Si {strength[1]:.3f} electrons")
for name, z in zip(("C 2p-d", "Si 3p-d"), zeros):
    text = ", ".join(f"{v:.1f} eV" for v in z) if len(z) else "none"
    print(f"{name} dipole zeros, threshold+1 to 150 eV: {text}")
print(f"Largest length/velocity difference: {100*gauge_error:.3f} %")
print(f"Largest sum-rule error: {100*sum_error:.4f} %")
print(f"Largest box/continuum difference: {100*smear_error:.3f} %")
print(f"SiC density {density:.1f} g/cm^3, thickness {thickness:.0f} nm")
print(f"SiC pairs: {n_pair*1e-6:.3e} per cm^3")
print(f"SiC absorption coefficient: {mu*1e-6:.3f} per um")
print(f"SiC absorption length: {1e9/mu:.1f} nm")
print(f"SiC transmitted {100*trans:.2f} %, absorbed {100*(1-trans):.2f} %")
print(f"Absorption share: C {100*sc_92/(sc_92+ss_92):.1f} %, "
      f"Si {100*ss_92/(sc_92+ss_92):.1f} %")
print(f"Exchange 2/3: C {c_alt:.4f} Mb, Si {s_alt:.4f} Mb, "
      f"ratio {c_alt/s_alt:.3f}")
print(f"C/Si ratio at -1 % and +1 % energy: {band[0]:.3f}, {band[1]:.3f}")
print(f"Rough solid edge {solid_edge:.0f} eV, width {life_width:.1f} eV: "
      f"2p tail {tail_mb:.4f} Mb")
print(f"Si elastic scattering bound Z^2*Thomson: {thomson*14**2:.2e} Mb")
print(f"SiC normal reflectance, free-electron estimate: {reflect:.2e}")
print("PASS")
```

Running it gives:

```
Photon energy 92.0 eV, wavelength 13.48 nm
H 1s at 92 eV: numeric 0.02502, exact 0.02502 Mb
Hydrogenic K-shell Z exponent at 20 keV: 4.40
Z^4 rule, Si/C ratio: 29.6
C 1s: N=2, binding 290.9 eV, <r> 0.0141 nm, sigma(92 eV) 0.0000 Mb
C 2s: N=2, binding 17.5 eV, <r> 0.0808 nm, sigma(92 eV) 0.4342 Mb
C 2p: N=2, binding 9.0 eV, <r> 0.0914 nm, sigma(92 eV) 0.2204 Mb
Si 1s: N=2, binding 1823.8 eV, <r> 0.0059 nm, sigma(92 eV) 0.0000 Mb
Si 2s: N=2, binding 150.9 eV, <r> 0.0296 nm, sigma(92 eV) 0.0000 Mb
Si 2p: N=6, binding 108.2 eV, <r> 0.0276 nm, sigma(92 eV) 0.0000 Mb
Si 3s: N=2, binding 13.6 eV, <r> 0.1101 nm, sigma(92 eV) 0.1777 Mb
Si 3p: N=2, binding 6.5 eV, <r> 0.1434 nm, sigma(92 eV) 0.1758 Mb
Totals at 92 eV: C 0.6546 Mb, Si 0.3536 Mb
Ratio C/Si at 92 eV: 1.851
Si 2p edge, free atom, total energies: 108.4 eV
Si 2p edge, free atom, half occupation: 108.2 eV
Lowest Si 2p dipole line in frozen potential: 105.4 eV
At 30 eV: C 4.8870 Mb, Si 0.6955 Mb
At 40 eV: C 3.1584 Mb, Si 0.7535 Mb
At 60 eV: C 1.5323 Mb, Si 0.6061 Mb
At 80 eV: C 0.8724 Mb, Si 0.4313 Mb
At 92 eV: C 0.6546 Mb, Si 0.3536 Mb
At 130 eV: C 0.3110 Mb, Si 5.1047 Mb
At 150 eV: C 0.2260 Mb, Si 4.7534 Mb
Si valence only at 130 eV: 0.2032 Mb
Si 2p only at 130 eV: 4.9015 Mb
Valence strength 60-250 eV: C 0.615, Si 0.353 electrons
C 2p-d dipole zeros, threshold+1 to 150 eV: none
Si 3p-d dipole zeros, threshold+1 to 150 eV: 23.4 eV
Largest length/velocity difference: 0.034 %
Largest sum-rule error: 0.0000 %
Largest box/continuum difference: 0.000 %
SiC density 3.2 g/cm^3, thickness 50 nm
SiC pairs: 4.806e+22 per cm^3
SiC absorption coefficient: 4.846 per um
SiC absorption length: 206.4 nm
SiC transmitted 78.48 %, absorbed 21.52 %
Absorption share: C 64.9 %, Si 35.1 %
Exchange 2/3: C 0.5456 Mb, Si 0.2885 Mb, ratio 1.891
C/Si ratio at -1 % and +1 % energy: 1.863, 1.840
Rough solid edge 100 eV, width 0.1 eV: 2p tail 0.0098 Mb
Si elastic scattering bound Z^2*Thomson: 1.30e-04 Mb
SiC normal reflectance, free-electron estimate: 2.60e-04
PASS
```
